# Closing the energy ledger of binary-collision boron implantation in silicon

Send 1000 eV boron ions into amorphous silicon, follow every collision, and slow each particle by the electronic drag, but record the loss on each straight flight as the drag force at its starting point times the path. The energies then add up to 1003.2 eV per ion. Leave out the work that sputtered atoms do against the surface, with the drag correctly charged, and they add up to 998.4 eV. Enlarge the screening length of the interatomic potential by 30 %, a serious change in the physics, and they add up to 1000 eV to within rounding. The first two discrepancies must be removed; the third result shows what a closed energy balance cannot prove.

## The naive scheme and its quantities

The target is semi-infinite, amorphous and initially at rest, and fills \(z>0\). Its atomic density is \(N=50\ \mathrm{nm^{-3}}\). Ions enter along \(+z\) with kinetic energy \(E_0=1000\) eV. The naive scheme repeats three operations: move a particle in a straight line, lower its speed by the drag while recording the starting force times the path as electronic loss, and let it collide with one atom. Each struck atom becomes a new moving particle. A particle is dropped when its energy falls below a cutoff \(E_c\), or when it crosses the surface.

Lengths are in nm, energies in eV and masses in atomic mass units; speeds carry the unit that makes \(E=mv^2/2\). The masses are 11.00 for boron and 28.09 for silicon. Subscript 1 denotes the moving particle, 2 the atom at rest, and \(M=m_1+m_2\).

## Electronic loss: why the sum was too large

In the Lindhard–Scharff model, the electrons oppose a slow atom with a force proportional to its speed,
\[
F(v)=8\pi N e^2a_0\frac{Z_1^{1/6}Z_1Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\frac{v}{v_0}\equiv m_1gv .
\]
Here \(a_0\) is the Bohr radius, \(v_0\) the Bohr speed, and \(e^2\) includes the factor \(1/4\pi\epsilon_0\). Along a straight path \(x\), Newton's law reads \(m_1v\,dv/dx=-m_1gv\). Dividing by \(m_1v\) gives \(dv/dx=-g\), so after a path \(s\) the speed is \(v-gs\). The kinetic energy lost is
\[
\tfrac12m_1v^2-\tfrac12m_1(v-gs)^2=m_1gs\left(v-\tfrac12gs\right).
\]
This is the force at the midpoint times the path. The naive charge is \(m_1gvs\), which exceeds it by
\[
\Delta=m_1gvs-m_1gs\left(v-\tfrac12gs\right)=\tfrac12m_1g^2s^2 .
\]
The excess does not depend on speed, so slow particles contribute as much per flight as fast ones.

For boron at 1000 eV, \(F=20.56\) eV/nm, and a full flight has \(s=0.2714\) nm. Since \(m_1g=F/v\) and \(m_1v^2=2E\), we have \(\Delta=(Fs)^2/(4E)=5.58^2/4000=0.0078\) eV. For a silicon recoil, \(\Delta\) scales as \((m_1g)^2/m_1\). The charge factors in \(F\) make \(m_1g\) larger by 2.17, so \(\Delta\) is larger by \(2.17^2\times11.00/28.09=1.84\), giving 0.014 eV. The observed surplus, 3.164 eV over 243.3 collisions per ion, is 0.0130 eV per collision. It lies between the two values, nearer that of the recoils. The cure is to record the midpoint force times the path. Subtracting the naive charge from the particle's energy would also close the sum, but with a wrong loss.

## Collisions: subtracting a formula is not a test

The naive scheme computes a transferred energy \(T\), gives it to the recoil and subtracts it from the projectile. Their sum is then conserved whatever value \(T\) has, so this part of the balance tests nothing. It becomes a test if the program carries velocity vectors and computes each energy afterwards from \(mv^2/2\).

Let the incoming velocity be \(v\hat{\mathbf u}\), and let the unit vector \(\hat{\mathbf e}\), perpendicular to \(\hat{\mathbf u}\), point towards the partner. Repulsion turns the relative velocity away from the partner by the centre-of-mass angle \(\theta\):
\[
\mathbf w'=v(\cos\theta\,\hat{\mathbf u}-\sin\theta\,\hat{\mathbf e}).
\]
The centre of mass keeps its velocity \(\mathbf V=(m_1/M)v\hat{\mathbf u}\), so
\[
\mathbf v_1'=\mathbf V+\frac{m_2}{M}\mathbf w',\qquad
\mathbf v_2'=\mathbf V-\frac{m_1}{M}\mathbf w'.
\]
In \(\frac12m_1v_1'^2+\frac12m_2v_2'^2\) the cross terms \(\pm(m_1m_2/M)\mathbf V\cdot\mathbf w'\) cancel. What remains is
\[
\frac12MV^2+\frac12\frac{m_1m_2}{M}w'^2
=\frac12v^2\,\frac{m_1^2+m_1m_2}{M}=\frac12m_1v^2 .
\]
This uses \(|\mathbf w'|=v\), which fails in a computation if \(\hat{\mathbf e}\) is not a unit vector or not perpendicular to \(\hat{\mathbf u}\). The balance can now expose such a fault.

The recoil energy follows from \(\mathbf v_2'=(m_1/M)(v\hat{\mathbf u}-\mathbf w')\). Because \(|v\hat{\mathbf u}-\mathbf w'|^2=2v^2(1-\cos\theta)=4v^2\sin^2(\theta/2)\),
\[
T=\frac12m_2v_2'^2=\gamma E\sin^2\frac{\theta}{2},\qquad \gamma=\frac{4m_1m_2}{M^2}.
\]

## The angle from the universal potential

The interaction is the universal screened repulsion
\[
V(r)=\frac{Z_1Z_2e^2}{r}\Phi\!\left(\frac ra\right),\qquad
a=\frac{0.8854\,a_0}{Z_1^{0.23}+Z_2^{0.23}},
\]
\[
\begin{aligned}
\Phi(x)={}&0.18175e^{-3.19980x}+0.50986e^{-0.94229x}\\
&+0.28022e^{-0.40290x}+0.02817e^{-0.20162x}.
\end{aligned}
\]

The relative motion has energy \(E_{\rm cm}=(m_2/M)E\). With impact parameter \(p\) and polar angle \(\varphi\), angular momentum gives \(r^2\dot\varphi=vp\), and energy conservation gives \(\dot r^2=v^2(1-V/E_{\rm cm}-p^2/r^2)\). Dividing \(\dot\varphi\) by \(|\dot r|\), and counting the inward and outward branches,
\[
\theta=\pi-2\int_{r_0}^{\infty}\frac{p\,dr}{r^2\sqrt{1-V/E_{\rm cm}-p^2/r^2}} .
\]
The closest approach \(r_0\) is where the root vanishes. Set \(x_0=r_0/a\), \(b=p/a\) and \(\varepsilon=aE_{\rm cm}/(Z_1Z_2e^2)\). Then \(V/E_{\rm cm}=\Phi(x)/(\varepsilon x)\), and multiplying the vanishing condition by \(x_0^2\) gives
\[
x_0^2-\frac{x_0\Phi(x_0)}{\varepsilon}-b^2=0 ,
\]
which is solved by bisection. Substituting \(r=r_0/u\), with \(dr/r^2=-du/r_0\), yields
\[
\theta=\pi-\frac{2b}{x_0}\int_0^1\frac{du}{\sqrt{D(u)}},\quad
D=1-\frac{u\Phi(x_0/u)}{\varepsilon x_0}-\frac{b^2u^2}{x_0^2}.
\]

A uniform rule in \(u\) converges badly because \(D(1)=0\). With \(u=\cos\phi\) the integrand becomes \(\sin\phi/\sqrt D\). Near \(\phi=0\), \(D\) is proportional to \(1-u\approx\phi^2/2\), so the ratio is finite. The midpoint rule with \(n\) nodes \(\phi_j=(j-\frac12)\pi/(2n)\) gives
\[
\theta\approx\pi-\frac{\pi b}{nx_0}\sum_{j=1}^n\frac{\sin\phi_j}{\sqrt{D(\cos\phi_j)}} .
\]
Two limits fix the sign and factor. For \(b=0\), \(\theta=\pi\), a head-on reversal. Without interaction, \(x_0=b\) and \(D=\sin^2\phi\), so the sum is \(n\) and \(\theta=0\). Since \(\theta\) depends on \(\varepsilon\) and \(b\) alone, one interpolated table serves both boron–silicon and silicon–silicon collisions.

Take boron at 1000 eV with \(p=0.05\) nm. Here \(a=0.01427\) nm, \(\varepsilon=0.1018\) and \(b=3.503\). The closest approach is 0.0561 nm and \(\theta=23.55^\circ\). With \(\gamma=0.8089\), the recoil receives \(0.8089\times1000\times\sin^2(11.77^\circ)=33.7\) eV.

Both final velocity vectors were tested against direct integration of Newton's equations for two free atoms. The cases were boron at 1000 eV with \(p=0.03\) nm and at 100 eV with 0.08 nm, and silicon at 300 eV with 0.02 nm and at 20 eV with 0.10 nm. The largest deviation in any component was \(1.5\times10^{-8}\) of the initial speed.

## Choosing partners without a lattice

An amorphous target needs a rule for \(p\). Let each flight have length \(\lambda=N^{-1/3}\), and let its cylinder contain one atom on average: \(\pi p_{\max}^2\lambda N=1\). Hence \(p_{\max}=N^{-1/3}/\sqrt\pi=0.1531\) nm. Uniform probability over the disc gives the density \(2p/p_{\max}^2\). Its cumulative probability \(p^2/p_{\max}^2\) is set equal to a uniform random number \(R\), so \(p=p_{\max}\sqrt R\). The mean transfer per collision is
\[
\langle T\rangle=\frac{1}{\pi p_{\max}^2}\int_0^{p_{\max}}T\,2\pi p\,dp
=N\lambda S_n ,
\]
where \(S_n\) is the nuclear stopping cross-section truncated at \(p_{\max}\). The rule therefore reproduces the mean loss per unit length, \(NS_n\), apart from the truncation.

Without truncation, \(S_n=(\pi a^2\gamma E/\varepsilon)s_n\), with \(s_n=\varepsilon\int\sin^2(\theta/2)\,d(b^2)\). This integral was tested against the published universal fit
\[
s_n=\frac{\ln(1+1.1383\varepsilon)}{2(\varepsilon+0.01321\varepsilon^{0.21226}+0.19593\varepsilon^{0.5})}
\]
at \(\varepsilon=0.01\), 0.1 and 1; the largest difference was 0.77 % of the fit. For boron at 1000 eV the nuclear stopping is 81 eV/nm, about four times the electronic stopping.

At the surface two details matter. The first flight is a random fraction of \(\lambda\), which prevents all ions from colliding at the same depth. A partner that would lie at \(z<0\) is void, because there are no atoms in the vacuum.

## The surface: why the sum was too small

A target atom leaves through a planar barrier \(U_s=4.7\) eV. The barrier force acts along \(z\), so the parallel velocity is unchanged and \(v_z^2\) falls by \(2U_s/m\). Escape requires \(mv_z^2/2>U_s\); otherwise the atom is reflected. An escaping atom carries away its inside energy minus \(U_s\). That difference is energy spent on breaking bonds, and it needs its own entry. With a sputter yield of 0.343 atoms per ion it amounts to \(0.343\times4.7=1.61\) eV, the deficit in the opening paragraph.

The projectile is given no barrier. A boron binding energy comparable with \(U_s\) would add about 0.5 % to its energy on entry, and would need an entry of its own.

The cutoff is set to \(E_c=U_s\). A target atom below \(U_s\) cannot leave, nor can it or a slow boron ion give another atom more energy than it has. No sputtered atom is lost. A boron ion below the cutoff might still have escaped, so backscattering can be underestimated.

The balance for each incident ion is now
\[
E_0=E_{\rm stop}+E_{\rm surf}+E_{\rm el}+E_{\rm back}+E_{\rm sput}.
\]
Here \(E_{\rm stop}\) is the kinetic energy of dropped particles, and \(E_{\rm surf}\) is \(U_s\) per sputtered atom. The balance holds because each event moves energy without changing the total of moving and recorded energy: a flight moves the midpoint work into \(E_{\rm el}\), a collision shares kinetic energy, an escape divides it between vacuum and barrier, and the cutoff moves the remainder into \(E_{\rm stop}\).

For 3000 ions the means, with standard errors, are:

- stopped: \(608.2\pm0.9\) eV
- surface work: \(1.61\pm0.07\) eV
- electronic: \(367.4\pm0.8\) eV
- backscattered: \(16.3\pm1.1\) eV
- sputtered: \(6.5\pm0.4\) eV

Stopped energy and surface work together make 609.8 eV, and all five entries add up to 1000.0 eV. The balance was tested ion by ion; the largest error was \(1.1\times10^{-11}\) eV. The statistical errors describe how energy is shared among the entries, not how well they close.

The small entries can be read as products. A fraction 0.094 of the ions returns with 173.7 eV on average, giving 16.3 eV. The 0.343 sputtered atoms per ion carry 19.0 eV each, giving 6.5 eV. Implanted ions come to rest at a mean depth of \(6.62\pm0.07\) nm, with a standard deviation of 3.8 nm.

## What closure leaves untested

With the screening length multiplied by 1.3 and all other inputs fixed, every history still closes, to \(1.3\times10^{-11}\) eV or better. Yet the mean depth falls to \(4.97\pm0.09\) nm and the yield rises to \(0.62\pm0.03\). Since \(\Phi\) decreases with \(r/a\), a larger \(a\) strengthens the repulsion at every distance; the shallower stopping is consistent with that. Any angle \(\theta\) conserves energy, so the angle needs the separate tests above. Even those would not reveal a wrong \(a\): Newton's equations would be integrated with the same wrong value, and \(s_n(\varepsilon)\) does not contain it. The screening length must be checked against its formula and, in the end, against measured depths.

Closure exposes a recoil that is lost or counted twice, but not one that is entered as stopped while still above the cutoff. To test for such errors, consider an infinite medium and let \(\eta_k(E)\) be the mean electronic loss caused by a particle of kind \(k\) and all its recoils. One flight reduces \(E\) to \(E'\), and one collision then produces two particles:
\[
\eta_k(E)=E-E'+\left\langle\eta_k(E'-T)+\eta_{\rm Si}(T)\right\rangle_p ,
\]
with \(\eta=0\) below the cutoff. Linear interpolation on an energy grid turns this into linear equations, solved first for silicon, whose recoils are of its own kind, and then for boron. The result is 375.0 eV. The simulation of 1200 ions in an infinite medium gives \(375.9\pm1.0\) eV. Both use the same angles, drag and sampling law, so the agreement tests the following of recoils and the tally, not those inputs.

## The split that depends on the cutoff

Halving the cutoff to 2.35 eV, with everything else fixed, raises the electronic entry from 367 to \(443\pm1\) eV. The sum still closes and the yield, \(0.34\pm0.02\), is unchanged within its error. Energy has moved from "stopped" to "electronic", because atoms formerly dropped now continue to feel drag.

The drag law shows why slow atoms matter. For boron at 4.7 eV the force is \(20.56\sqrt{4.7/1000}=1.41\) eV/nm, so a flight costs about 0.38 eV, or 8 % of the energy. At 1000 eV it costs 5.6 eV, or 0.6 %. The fraction grows as \(1/v\) as the particle slows. Each history contains only one boron atom, however, and it can leave at most 4.7 eV in the stopped entry, so the shift comes almost entirely from silicon recoils. At equal energy their drag is larger by \(2.17\sqrt{11.00/28.09}=1.36\), and a flight at 4.7 eV costs about 0.5 eV, or 11 %.

The limit \(E_c\to0\) is instructive. Each full flight removes a fixed speed \(g\lambda\), and for these masses no recoil is faster than its projectile. After finitely many generations every particle still inside has been stopped by drag, and \(E_{\rm stop}\) vanishes. The model then sends all retained energy, except surface work, to the electrons. It has no bonds or lattice vibrations that could take up this energy instead, so the limit should not be read as a property of the solid. The value 367 eV therefore belongs to a 4.7 eV cutoff, and also to the chosen flight length, which sets \(p_{\max}\) and so how many weak transfers are counted; it is not a converged property of silicon.

## Where the binary picture strains

At low energy the collisions themselves become doubtful. For boron at 1000 eV, impact parameters within \(p_{\max}\) contain 99.9 % of the nuclear stopping. For silicon at 20 eV they contain 85 %. The silicon–silicon potential at \(p_{\max}\) is about 9 eV, above the cutoff, so a slow atom can interact with several neighbours at once. Sputtered atoms have on average only \(19.0+4.7=23.7\) eV just inside the surface, which makes the yield less secure than the depth. The yield also depends on the chosen flight length, and much more strongly than the depth does, so 0.343 belongs to the choice \(\lambda=N^{-1/3}\).

Two further changes, each made alone with 1200 ions, measure the sensitivity. Raising the electronic drag by 50 % gives a depth of \(6.20\pm0.11\) nm, a yield of \(0.25\pm0.02\) and an electronic loss of 477 eV. Moving each deflection back along the path by the hard-sphere distance \(p\tan(\theta/2)\), limited to one flight length and kept inside the target, gives \(6.53\pm0.11\) nm, which 1200 ions do not distinguish from the main run, although a decrease of a few tenths of a nanometre is not excluded. The yield becomes \(0.29\pm0.02\), about two combined standard errors below the main run, so these samples neither establish nor exclude a decrease of the order of 10 %.

Shallow junctions can be doped from a plasma with a bias of about a kilovolt. At a dose of \(10^{15}\ \mathrm{cm^{-2}}\) the computed peak boron-to-silicon ratio is 1.9 % and sputtering removes 0.07 nm, so for boron ions alone, treating the target as unchanged is reasonable for composition and recession. Two assumptions are more easily broken. Plasmas of boron trifluoride also supply molecular ions: in \(\mathrm{BF_2^+}\) at 1000 eV, boron carries about \(11/49\) of the energy, or 220 eV, and would stop at a shallower depth than computed here. If the silicon is crystalline, ions can be steered between atomic rows. Equating the transverse energy \(E_0\psi^2\) to the row-averaged potential at distance \(\psi d\), with \(d\) the atomic spacing along a \(\langle100\rangle\) row, gives an order estimate \(\psi\approx7.5^\circ\). Normal incidence on a (100) wafer falls within this angle, so a deeper tail is to be expected; its size is not calculated here. The 6.6 nm depth applies to atomic boron at a single energy in amorphized silicon. The numerical output lists the remaining inputs and intermediate values.

## Calculated quantities

```
incident energy 1000 eV, surface barrier = cutoff 4.7 eV
masses B 11.00 u, Si 28.09 u; density 50 nm^-3
screening length B-Si 0.01427 nm, Si-Si 0.01277 nm
flight length 0.2714 nm, largest impact parameter 0.1531 nm
electronic stopping of B at E0: 20.56 eV/nm
nuclear stopping of B at E0: 80.95 eV/nm
one collision, B at E0, impact parameter 0.05 nm:
  reduced energy 0.10175, reduced impact parameter 3.5033
  closest approach 0.05614 nm
  centre-of-mass angle 23.547 deg
  largest transfer fraction 0.8089
  energy transfer 33.68 eV
collision vs Newton, worst velocity error / speed: 1.5e-08
nuclear stopping vs universal fit, worst: 0.77 %
bulk electronic loss, Monte Carlo: 375.93 +- 1.04 eV
bulk electronic loss, integral equation: 375.01 eV
main run: 3000 ions, 243.3 collisions per ion
mean energy per incident ion +- standard error:
  stopped         608.186 +- 0.903 eV
  surface work      1.612 +- 0.070 eV
  electronic      367.370 +- 0.835 eV
  backscattered    16.325 +- 1.109 eV
  sputtered         6.506 +- 0.409 eV
  deposited = stopped + surface work: 609.798 eV
  sum of the five means: 1000.000000 eV
largest closure error of any ion: 1.1e-11 eV
largest closure error in the variants: 1.3e-11 eV
ledger gap if drag is taken at start of flight: 3.164 eV
backscattered fraction 0.0940 +- 0.0053
mean energy of a backscattered ion 173.7 eV
sputter yield 0.3430 +- 0.0149 atoms/ion
mean energy of a sputtered atom 18.97 eV
implanted depth 6.616 +- 0.073 nm, straggle 3.790 nm
variants (1200 ions each): depth nm | back fraction | yield | electronic eV
  screening length x 1.3: 4.97+-0.09 | 0.112+-0.009 | 0.615+-0.033 | 334.1+-1.2
  electronic drag x 1.5: 6.20+-0.11 | 0.092+-0.008 | 0.253+-0.020 | 477.4+-1.5
  deflection point shifted: 6.53+-0.11 | 0.092+-0.008 | 0.287+-0.021 | 367.7+-1.4
  cutoff halved: 6.50+-0.12 | 0.114+-0.009 | 0.342+-0.024 | 442.8+-1.4
nuclear stopping kept inside largest impact parameter, B at E0: 99.93 %
the same for Si at 20 eV: 84.7 %
Si-Si potential at largest impact parameter: 8.75 eV
dose 1.0e+15 cm^-2: peak B/Si atom ratio 1.92 %
surface recession at this dose: 0.069 nm
channelling angle estimate, <100> row: 7.5 deg
```
